**Orbital gradient and diagonal preconditioning for JK-only density-matrix functionals**

For orbital rotations $C\to Ce^X$, the gradient is $4(\lambda_{pq}-\lambda_{qp})$, where $\lambda_{pq}=\langle p|F^q|q\rangle$ is the Lagrangian matrix. The program asserts this formula, the full Hessian $H$ and its diagonal $D$ against finite differences of the energy for arbitrary coefficients, occupations and orbitals. It also asserts how the curvature of weak–weak rotations vanishes at fixed orbitals. For the Müller functional it finds the joint minimum in $P=\gamma^{1/2}$, without the orbital gradient, and asserts there that $\lambda$ is symmetric and that $H=TMT$. Here $T$ holds differences of square-root occupations and $M$ is the second derivative of the constrained energy in $P$. In a four-function s basis for two-electron systems from $Z=2$ to $16$, the condition number of $H$ grows from $1.9\times10^4$ to $1.3\times10^6$, while that of $D^{-1/2}HD^{-1/2}$ stays between 2.3 and 2.9. For helium, 2000 plain descent steps leave the largest element of a small initial orbital error at about 81% of its starting size, and the same number of preconditioned steps reduces it to rounding level.

## Program and output

```python
"""
Orbital optimisation in reduced-density-matrix functional theory (RDMFT).
JK-only energy, closed shell, real orbitals, occupations n_p per spin:
    E = 2 sum_p n_p h_pp + sum_pq A_pq (pp|qq) - sum_pq B_pq (pq|pq)
Results under test:
  * for C -> C exp(X), dE/dX_pq = 4 (lam_pq - lam_qp), lam_pq = <p|F^q|q>,
    F^q = n_q h + sum_r (A_qr J_r - B_qr K_r);
  * rotations between weakly occupied orbitals have vanishing curvature;
  * at a joint minimum of the Mueller functional (A = 2 n_p n_q,
    B = sqrt(n_p n_q)) the Hessian is H = T M T, T = diag(s_q - s_p),
    s = sqrt(n), M = second derivative of the Lagrangian in P = gamma^(1/2),
    so scaling by the diagonal D of H removes the occupation factors.
Hartree atomic units; rotations in radians.
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import minimize
from pyscf import gto
from pyscf.data.elements import ELEMENTS

N = 4
ROWS, COLS = np.tril_indices(N, -1)
NPAIR = len(ROWS)
GEN = np.zeros((NPAIR, N, N))
for k in range(NPAIR):
    GEN[k, ROWS[k], COLS[k]] = 1.0
    GEN[k, COLS[k], ROWS[k]] = -1.0
SCALED_EXPONENTS = np.array([0.1, 0.4, 1.6, 6.4])


def integrals(Z):
    """Core Hamiltonian and repulsion integrals in an orthonormal basis."""
    sym = ELEMENTS[Z]
    shells = [[0, [float(e), 1.0]] for e in SCALED_EXPONENTS * Z**2]
    mol = gto.M(atom=[[sym, (0.0, 0.0, 0.0)]], basis={sym: shells},
                charge=Z - 2, spin=0, verbose=0)
    w, v = np.linalg.eigh(mol.intor("int1e_ovlp"))
    orth = (v / np.sqrt(w)) @ v.T
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    return rotate(h, mol.intor("int2e"), orth)


def rotate(h, g, U):
    W = np.kron(U, U)
    g2 = W.T @ g.reshape(N * N, N * N) @ W
    return U.T @ h @ U, g2.reshape(N, N, N, N)


def jk(g):
    return np.einsum("ppqq->pq", g), np.einsum("pqpq->pq", g)


def energy(n, A, B, h, g):
    J, K = jk(g)
    return 2 * n @ np.diag(h) + np.sum(A * J) - np.sum(B * K)


def fock_set(n, A, B, h, g):
    """F[q] is the operator matrix belonging to orbital q."""
    return (n[:, None, None] * h + np.einsum("qr,ijrr->qij", A, g)
            - np.einsum("qr,irjr->qij", B, g))


def lagrangian(n, A, B, h, g):
    return np.einsum("qpq->pq", fock_set(n, A, B, h, g))


def gradient(n, A, B, h, g):
    lam = lagrangian(n, A, B, h, g)
    return 4 * (lam - lam.T)[ROWS, COLS]


def hessian(n, A, B, h, g):
    """Full Hessian from the one-index transformed Lagrangian matrix."""
    F = fock_set(n, A, B, h, g)
    lam = np.einsum("qpq->pq", F)
    H = np.zeros((NPAIR, NPAIR))
    for k, X in enumerate(GEN):
        AX = np.einsum("qr,tr->qtr", A, X)
        BX = np.einsum("qr,tr->qtr", B, X)
        dlam = X.T @ lam + np.einsum("qpt,tq->pq", F, X)
        dlam += 2 * np.einsum("qtr,pqtr->pq", AX, g)
        dlam -= np.einsum("qtr,ptrq->pq", BX, g)
        dlam -= np.einsum("qtr,prtq->pq", BX, g)
        H[k] = 4 * np.einsum("kpq,pq->k", GEN, dlam)
    return 0.5 * (H + H.T)


def hessian_diagonal(n, A, B, h, g):
    """Diagonal curvature from two-index integrals only."""
    J, K = jk(g)
    Fd = np.outer(n, np.diag(h)) + A @ J - B @ K   # Fd[q,p] = <p|F^q|p>
    d, a, b = np.diag(Fd), np.diag(A), np.diag(B)
    dA = a[:, None] + a[None, :] - 2 * A
    dB = b[:, None] + b[None, :] - 2 * B
    full = Fd + Fd.T - d[:, None] - d[None, :] + 2 * K * dA - (J + K) * dB
    return 4 * full[ROWS, COLS]


def power_coefficients(n, alpha=0.5):
    return 2 * np.outer(n, n), np.outer(n**alpha, n**alpha)


def condition(M):
    w = np.linalg.eigvalsh(M)
    assert w[0] > 0, "matrix is not positive definite"
    return w[-1] / w[0]


# ---- symmetric-matrix minimisation of the Mueller energy in P = gamma^(1/2)
SYM = []
for i in range(N):
    for j in range(i + 1):
        Q = np.zeros((N, N))
        Q[i, j] = Q[j, i] = 1.0 if i == j else np.sqrt(0.5)
        SYM.append(Q)
SYM = np.array(SYM)


def coulomb(g, D):
    return np.einsum("ijkl,kl->ij", g, D)


def exchange(g, P):
    return np.einsum("ikjl,kl->ij", g, P)


def p_energy_gradient(P, h, g):
    D = P @ P
    Jm, Km = coulomb(g, D), exchange(g, P)
    f = h + 2 * Jm
    E = 2 * np.sum(h * D) + 2 * np.sum(D * Jm) - np.sum(P * Km)
    return E, 2 * (f @ P + P @ f) - 2 * Km


def p_second(P, mu, Q, h, g):
    """Change of the Lagrangian gradient in P along the direction Q."""
    f = h + 2 * coulomb(g, P @ P)
    df = 2 * coulomb(g, P @ Q + Q @ P)
    return (2 * (f @ Q + Q @ f) + 2 * (df @ P + P @ df)
            - 2 * exchange(g, Q) - 4 * mu * Q)


def minimise_mueller(h, g, Z):
    def target(x):
        raw = np.tensordot(x, SYM, 1)
        size = np.linalg.norm(raw)
        P = raw / size
        E, G = p_energy_gradient(P, h, g)
        G = (G - P * np.sum(G * P)) / size
        return E / Z**2, np.einsum("kij,ij->k", SYM, G) / Z**2

    c = np.linalg.eigh(h)[1][:, 0]
    start = np.outer(c, c) + 0.05 * np.eye(N)
    x0 = np.einsum("kij,ij->k", SYM, start)
    x = minimize(target, x0, jac=True, method="BFGS",
                 options={"gtol": 1e-8, "maxiter": 2000}).x
    P = np.tensordot(x, SYM, 1)
    P /= np.linalg.norm(P)
    mu = np.sum(p_energy_gradient(P, h, g)[1] * P) / 4
    for _ in range(8):                      # Newton steps with constraint
        GL = p_energy_gradient(P, h, g)[1] - 4 * mu * P
        q = np.einsum("kij,ij->k", SYM, P)
        KKT = np.zeros((len(SYM) + 1,) * 2)
        for k, Q in enumerate(SYM):
            KKT[:-1, k] = np.einsum("kij,ij->k", SYM,
                                    p_second(P, mu, Q, h, g))
        KKT[:-1, -1] = KKT[-1, :-1] = -4 * q
        rhs = np.append(-np.einsum("kij,ij->k", SYM, GL),
                        -2 * (1 - np.sum(P * P)))
        step = np.linalg.solve(KKT, rhs)
        P = P + np.tensordot(step[:-1], SYM, 1)
        mu += step[-1]
    return P, mu


# ---- test 1: gradient and Hessian for arbitrary A, B, n and orbitals
rng = np.random.default_rng(7)
h_he, g_he = integrals(2)
U = np.linalg.qr(rng.normal(size=(N, N)))[0]
h_r, g_r = rotate(h_he, g_he, U)
n_r = rng.uniform(0.1, 0.9, N)
A_r, B_r = rng.uniform(0, 1, (2, N, N))
A_r, B_r = A_r + A_r.T, B_r + B_r.T


def rotated_energy(x):
    return energy(n_r, A_r, B_r,
                  *rotate(h_r, g_r, expm(np.tensordot(x, GEN, 1))))


unit = np.eye(NPAIR)
d1, d2 = 1e-4, 1e-3
g_num = np.array([(rotated_energy(d1 * e) - rotated_energy(-d1 * e))
                  / (2 * d1) for e in unit])
g_ana = gradient(n_r, A_r, B_r, h_r, g_r)
err_g = np.max(abs(g_num - g_ana)) / np.max(abs(g_ana))
H_num = np.array([[(rotated_energy(d2 * (a + b)) - rotated_energy(d2 * (a - b))
                    - rotated_energy(d2 * (b - a))
                    + rotated_energy(-d2 * (a + b))) / (4 * d2**2)
                   for a in unit] for b in unit])
H_ana = hessian(n_r, A_r, B_r, h_r, g_r)
D_ana = hessian_diagonal(n_r, A_r, B_r, h_r, g_r)
err_H = np.max(abs(H_num - H_ana)) / np.max(abs(H_ana))
err_D = np.max(abs(np.diag(H_num) - D_ana)) / np.max(abs(D_ana))
assert err_g < 1e-6
assert err_H < 1e-4 and err_D < 1e-4   # finite-difference error ~ d2**2
print(f"random JK functional: gradient rel. error {err_g:.1e}")
print(f"random JK functional: Hessian rel. error {err_H:.1e}")
print(f"random JK functional: diagonal rel. error {err_D:.1e}")

# ---- test 2: curvature exponents at fixed orbitals, weak occupations ~ eps
weak = COLS > 0
for alpha in (0.5, 0.7):
    curv = []
    for eps in (1e-14, 1e-16):
        n_w = np.array([1.0, eps, eps / 4, eps / 16])
        curv.append(hessian_diagonal(n_w, *power_coefficients(n_w, alpha),
                                     h_r, g_r))
    slope = np.log10(abs(curv[0] / curv[1])) / 2
    assert np.max(abs(slope[weak] - alpha)) < 0.02
    assert np.max(abs(slope[~weak])) < 0.02
    print(f"fixed orbitals, power {alpha}: weak-weak exponent "
          f"{slope[weak].mean():.4f}, strong-weak {slope[~weak].mean():.4f}")

# ---- test 3: joint minima for a series of two-electron systems
results = []
for Z in (2, 4, 8, 16):
    h, g = integrals(Z)
    P, mu = minimise_mueller(h, g, Z)
    s, C = np.linalg.eigh(P)
    s, C = s[::-1], C[:, ::-1]
    assert np.all(s > 0) and s[0] < 1
    n = s**2
    A, B = power_coefficients(n)
    hm, gm = rotate(h, g, C)
    J, K = jk(gm)
    E = energy(n, A, B, hm, gm)
    assert abs(E - p_energy_gradient(P, h, g)[0]) < 1e-9 * Z**2
    # occupations stationary: dE/dn_p is the same for every orbital
    dEdn = 2 * np.diag(hm) + 4 * J @ n - (K @ s) / s
    assert np.max(abs(dEdn - 2 * mu)) < 1e-6 * Z**2
    # minimum found without the orbital gradient: lam must be symmetric
    lam = lagrangian(n, A, B, hm, gm)
    asym = np.max(abs(lam - lam.T))
    assert asym < 1e-10 * Z**2
    f = hm + 2 * coulomb(gm, np.diag(n))
    off = ~np.eye(N, dtype=bool)
    assert np.max(abs(lam + np.outer(s, s) * f)[off]) < 1e-10 * Z**2
    # factorised Hessian
    H = hessian(n, A, B, hm, gm)
    D = hessian_diagonal(n, A, B, hm, gm)
    pairs = [np.outer(C[:, p], C[:, q]) + np.outer(C[:, q], C[:, p])
             for p, q in zip(ROWS, COLS)]
    M = np.array([[np.sum(Qa * p_second(P, mu, Qb, h, g)) for Qb in pairs]
                  for Qa in pairs])
    t = s[COLS] - s[ROWS]
    assert np.all(D > 0)
    root = np.sqrt(np.outer(D, D))
    assert np.max(abs(H - np.outer(t, t) * M) / root) < 1e-6
    kH, kM, kS = condition(H), condition(M), condition(H / root)
    assert kH >= D.max() / D.min() * (1 - 1e-8)
    assert kS <= NPAIR * kM
    assert kS < kH / 100
    results.append(dict(Z=Z, n=n, s=s, E=E, mu=mu, lam=lam, asym=asym, H=H,
                        D=D, M=M, t=t, hm=hm, gm=gm, A=A, B=B, kH=kH, kM=kM,
                        kS=kS, root=root))

he = results[0]
print("basis exponents / Z^2 (bohr^-2):", SCALED_EXPONENTS)
print(f"He Mueller energy (hartree): {he['E']:.6f}")
print(f"He chemical potential mu (hartree): {he['mu']:.6f}")
print("He occupations per spin:", " ".join(f"{x:.4e}" for x in he["n"]))
print(f"He largest |lam-lam^T| (hartree): {he['asym']:.1e}")
print(f"He lam_21 at the minimum (hartree): {he['lam'][1, 0]:.6f}")
print("He pair: s_q-s_p | M diagonal (hartree) | D (hartree)")
for k in range(NPAIR):
    print(f"  ({ROWS[k]+1},{COLS[k]+1}): {he['t'][k]:.4e} | "
          f"{he['M'][k, k]:.4f} | {he['D'][k]:.4e}")
print("Z: weak occupations n2 n3 n4")
for r in results:
    print(f"  {r['Z']}: " + " ".join(f"{x:.3e}" for x in r["n"][1:]))
print("Z: Dmax/Dmin | cond(H) | cond(M) | cond(scaled H)")
for r in results:
    print(f"  {r['Z']}: {r['D'].max()/r['D'].min():.3e} | {r['kH']:.3e} | "
          f"{r['kM']:.2f} | {r['kS']:.2f}")
growth = results[3]["kH"] / results[2]["kH"]
occ_fall = results[2]["n"][1:] / results[3]["n"][1:]
# law Z^2 holds up to relative corrections of order 1/Z
assert abs(growth / 4 - 1) < 0.3
assert np.max(abs(occ_fall / 4 - 1)) < 0.3
scaled = [r["kS"] for r in results]
assert max(scaled) / min(scaled) < 4
assert results[3]["kH"] / results[0]["kH"] > 30
print(f"cond(H) ratio, Z=16 to Z=8: {growth:.3f}")
print("occupation ratios n2 n3 n4, Z=8 to Z=16:",
      " ".join(f"{x:.3f}" for x in occ_fall))

# ---- worked gradient: He orbitals 1 and 2 rotated by 0.1 rad
args = (he["n"], he["A"], he["B"])
angle = 0.1


def he_energy(theta):
    return energy(*args, *rotate(he["hm"], he["gm"], expm(theta * GEN[0])))


lam = lagrangian(*args, *rotate(he["hm"], he["gm"], expm(angle * GEN[0])))
slope = 4 * (lam[1, 0] - lam[0, 1])
numeric = (he_energy(angle + 1e-4) - he_energy(angle - 1e-4)) / 2e-4
assert abs(slope - numeric) < 1e-6 * max(1, abs(slope))
print(f"He rotated by {angle} rad: lam_21 {lam[1, 0]:.6f}, "
      f"lam_12 {lam[0, 1]:.6f} hartree")
print(f"  gradient 4(lam_21-lam_12): {slope:.6f} hartree/rad")
print(f"  gradient by finite difference: {numeric:.6f} hartree/rad")

# ---- descent with and without the diagonal preconditioner
STEPS, START = 2000, 1e-5


def descend(preconditioned):
    matrix = he["H"] / he["root"] if preconditioned else he["H"]
    w = np.linalg.eigvalsh(matrix)
    tau = 2 / (w[0] + w[-1])
    V = expm(START * GEN.sum(axis=0))
    for _ in range(STEPS):
        hv, gv = rotate(he["hm"], he["gm"], V)
        x = -tau * gradient(*args, hv, gv)
        if preconditioned:
            x /= abs(hessian_diagonal(*args, hv, gv))
        V = V @ expm(np.tensordot(x, GEN, 1))
    return np.max(abs(V - np.eye(N)))


plain, precond = descend(False), descend(True)
assert plain > 0.1 * START
assert precond < 0.01 * plain
print(f"descent: initial rotation of each pair {START:.1e} rad")
print(f"  orbital error after {STEPS} plain steps: {plain:.2e}")
print(f"  orbital error after {STEPS} preconditioned steps: {precond:.2e}")

print("no test failed")
```

It prints:

```
random JK functional: gradient rel. error 7.1e-09
random JK functional: Hessian rel. error 1.9e-06
random JK functional: diagonal rel. error 1.9e-06
fixed orbitals, power 0.5: weak-weak exponent 0.5000, strong-weak 0.0000
fixed orbitals, power 0.7: weak-weak exponent 0.7064, strong-weak 0.0000
basis exponents / Z^2 (bohr^-2): [0.1 0.4 1.6 6.4]
He Mueller energy (hartree): -2.863194
He chemical potential mu (hartree): -0.383955
He occupations per spin: 9.9643e-01 3.5133e-03 5.8919e-05 8.7899e-07
He largest |lam-lam^T| (hartree): 3.7e-15
He lam_21 at the minimum (hartree): 0.019094
He pair: s_q-s_p | M diagonal (hartree) | D (hartree)
  (2,1): 9.3894e-01 | 12.5988 | 1.1107e+01
  (3,1): 9.9054e-01 | 44.6345 | 4.3794e+01
  (3,2): 5.1598e-02 | 50.2158 | 1.3369e-01
  (4,1): 9.9727e-01 | 200.5256 | 1.9943e+02
  (4,2): 5.8336e-02 | 207.1703 | 7.0502e-01
  (4,3): 6.7383e-03 | 237.6548 | 1.0791e-02
Z: weak occupations n2 n3 n4
  2: 3.513e-03 5.892e-05 8.790e-07
  4: 7.380e-04 1.466e-05 2.387e-07
  8: 1.623e-04 3.596e-06 6.325e-08
  16: 3.766e-05 8.837e-07 1.633e-08
Z: Dmax/Dmin | cond(H) | cond(M) | cond(scaled H)
  2: 1.848e+04 | 1.874e+04 | 22.34 | 2.32
  4: 7.467e+04 | 7.582e+04 | 25.59 | 2.57
  8: 3.067e+05 | 3.119e+05 | 26.90 | 2.76
  16: 1.255e+06 | 1.278e+06 | 27.41 | 2.88
cond(H) ratio, Z=16 to Z=8: 4.097
occupation ratios n2 n3 n4, Z=8 to Z=16: 4.309 4.069 3.873
He rotated by 0.1 rad: lam_21 0.291713, lam_12 0.017407 hartree
  gradient 4(lam_21-lam_12): 1.097224 hartree/rad
  gradient by finite difference: 1.097224 hartree/rad
descent: initial rotation of each pair 1.0e-05 rad
  orbital error after 2000 plain steps: 8.13e-06
  orbital error after 2000 preconditioned steps: 2.14e-15
no test failed
```
